**Self-interaction and the H + H2 barrier, orbital by orbital**

The program computes the collinear H + H2 barrier in the cc-pVDZ basis and splits its Perdew-Zunger correction among the three electrons. The one-electron error is δ_i = E_H[n_i] + E_xc[n_i, 0], where E_H is the Hartree energy, E_xc the LSDA exchange-correlation energy and n_i the density of orbital i; the corrected energy is E_SIC = E_LSDA − Σδ_i. The barrier is −3.48 kcal/mol in LSDA and 10.25 in full CI, while SIC gives 6.14 on LSDA orbitals, once the two majority-spin orbitals at the saddle are localized by the rotation that minimizes E_SIC, and 4.88 after full relaxation. The rotation matters because Σδ_i, unlike the LSDA energy, depends on it. The minority-spin electron, spread over three centres, supplies about 60 percent of the correction on these localized LSDA orbitals. The program asserts the scaling of Hartree and exchange energy for an electron spread over three distant atoms, agreement of its LSDA energy and minimizer with a separate Kohn-Sham calculation, and the SIC gradient against finite differences. It also asserts that relaxed SIC reproduces diagonalization for one electron on one and on three centres. Further assertions cover the order of the LSDA, PBE, full-CI and Hartree-Fock barriers, the minority electron having the largest single contribution on the localized LSDA orbitals, and the lowering of its δ both by stretching and by the third centre. Relaxed SIC still lies 5.37 kcal/mol below full CI, so self-interaction accounts for much of the LSDA error but not all of it.

## Numerical verification

```python
"""H + H2 barrier and its Perdew-Zunger self-interaction correction (SIC).

Result under test: LSDA puts the linear H3 saddle too low largely because the
one-electron error delta_i = E_H[n_i] + E_xc[n_i,0] falls there. With localized
majority orbitals it falls most for the minority-spin electron, which is spread
over three stretched centres.
E_SIC = E_LSDA - sum_i delta_i.

Symbols: A-B-C are the nuclei on the z axis; r_AB, r_BC bond lengths (bohr);
p is the bond order of A-B on a model path with total bond order one.
'up' is the majority spin (two electrons in H3), 'down' the minority spin.
Energies are in hartree internally and in kcal/mol when printed, except for
one line that repeats three barriers in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from pyscf import gto, scf, dft, fci, ao2mo, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy"][0]
KCAL = HARTREE * const.N_A / 4184.0
EV = HARTREE / const.e
LSDA = "lda_x,lda_c_pw"


def make_molecule(z_positions):
    return gto.M(atom=[("H", (0.0, 0.0, float(z))) for z in z_positions],
                 basis="cc-pvdz", unit="Bohr", spin=len(z_positions) % 2,
                 verbose=0)


class System:
    """Integrals, quadrature grid and basis-function values."""

    def __init__(self, z_positions):
        self.mol = make_molecule(z_positions)
        self.n_up, self.n_down = self.mol.nelec
        self.overlap = self.mol.intor("int1e_ovlp")
        self.core = self.mol.intor("int1e_kin") + self.mol.intor("int1e_nuc")
        self.eri = self.mol.intor("int2e")
        val, vec = eigh(self.overlap)
        self.inv_root = (vec / np.sqrt(val)) @ vec.T
        self.root = (vec * np.sqrt(val)) @ vec.T
        self.grids = self.new_grid()
        self.weights = self.grids.weights.copy()
        self.z = self.grids.coords[:, 2].copy()
        self.ao = np.array(dft.numint.eval_ao(self.mol, self.grids.coords))

    def new_grid(self):
        grids = dft.gen_grid.Grids(self.mol)
        grids.atom_grid = {"H": (40, 194)}
        grids.prune = None
        grids.build()
        return grids

    def coulomb(self, density_matrix):
        return np.tensordot(self.eri, density_matrix, axes=2)

    def xc(self, rho_up, rho_down, functional=LSDA):
        exc, vxc = dft.libxc.eval_xc(functional, (rho_up, rho_down),
                                     spin=1, deriv=1)[:2]
        energy = np.sum(self.weights * (rho_up + rho_down) * exc)
        return energy, vxc[0]

    def orbital_error(self, c, functional=LSDA):
        """Hartree and xc energy of one fully polarized orbital density."""
        rho = (self.ao @ c) ** 2
        hartree = 0.5 * c @ self.coulomb(np.outer(c, c)) @ c
        return hartree, self.xc(rho, np.zeros_like(rho), functional)[0]

    def delta(self, c):
        return sum(self.orbital_error(c))

    def populations(self, c):
        """Mulliken share of an orbital on each atom."""
        return (c * (self.overlap @ c)).reshape(self.mol.natm, -1).sum(axis=1)

    def energy_gradient(self, C, n_up, sic):
        """Total energy and its derivative with respect to coefficients."""
        phi = self.ao @ C
        rho_up = np.sum(phi[:, :n_up] ** 2, axis=1)
        rho_down = np.sum(phi[:, n_up:] ** 2, axis=1)
        dm = C @ C.T
        J = self.coulomb(dm)
        exc, v = self.xc(rho_up, rho_down)
        energy = (self.mol.energy_nuc() + np.sum(dm * self.core)
                  + 0.5 * np.sum(dm * J) + exc)
        grad = 2.0 * (self.core + J) @ C
        for i in range(C.shape[1]):
            pot = v[:, 0 if i < n_up else 1]
            grad[:, i] += 2.0 * self.ao.T @ (self.weights * pot * phi[:, i])
            if sic:
                c = C[:, i]
                Ji = self.coulomb(np.outer(c, c))
                rho = phi[:, i] ** 2
                exc_i, v_i = self.xc(rho, np.zeros_like(rho))
                energy -= 0.5 * c @ Ji @ c + exc_i
                grad[:, i] -= 2.0 * (Ji @ c + self.ao.T @ (
                    self.weights * v_i[:, 0] * phi[:, i]))
        return energy, grad


def relax_orbitals(system, C_start, n_up, sic):
    """Minimize the energy with symmetrically orthonormalized orbitals."""
    shape = C_start.shape
    blocks = [b for b in (slice(0, n_up), slice(n_up, shape[1]))
              if b.stop > b.start]

    def orthonormal(X):
        C, data = np.empty(shape), []
        for b in blocks:
            s, U = eigh(X[:, b].T @ X[:, b])
            inverse_root = (U / np.sqrt(s)) @ U.T
            C[:, b] = X[:, b] @ inverse_root
            data.append((np.sqrt(s), U, inverse_root))
        return C, data

    def objective(x):
        X = x.reshape(shape)
        C, data = orthonormal(X)
        energy, G = system.energy_gradient(system.inv_root @ C, n_up, sic)
        G = system.inv_root @ G
        out = np.empty(shape)
        for b, (t, U, inverse_root) in zip(blocks, data):
            K = -1.0 / (np.outer(t, t) * (t[:, None] + t[None, :]))
            W = U @ (K * (U.T @ (X[:, b].T @ G[:, b]) @ U)) @ U.T
            out[:, b] = G[:, b] @ inverse_root + X[:, b] @ (W + W.T)
        return energy, out.ravel()

    res = minimize(objective, (system.root @ C_start).ravel(), jac=True,
                   method="L-BFGS-B",
                   options={"maxiter": 250, "ftol": 1e-12, "gtol": 1e-5})
    assert np.abs(res.jac).max() < 1e-3, "orbital relaxation not converged"
    C = system.inv_root @ orthonormal(res.x.reshape(shape))[0]
    return res.fun, C


def kohn_sham(system, functional=LSDA):
    mf = dft.UKS(system.mol)
    mf.xc = functional
    mf.grids = system.new_grid()
    mf.conv_tol = 1e-9
    energy = mf.kernel()
    assert mf.converged
    C = np.hstack([mf.mo_coeff[0][:, :system.n_up],
                   mf.mo_coeff[1][:, :system.n_down]])
    return energy, C


def localize_majority(system, C):
    """Rotate two majority orbitals to minimize E_SIC; order left to right."""
    def rotated(theta):
        co, si = np.cos(theta), np.sin(theta)
        return C[:, :2] @ np.array([[co, -si], [si, co]])

    def cost(theta):
        R = rotated(theta)
        return -system.delta(R[:, 0]) - system.delta(R[:, 1])

    angles = np.linspace(0.0, np.pi / 2, 9)[:-1]
    best = angles[np.argmin([cost(t) for t in angles])]
    step = angles[1]
    res = minimize_scalar(cost, bounds=(best - step, best + step),
                          method="bounded", options={"xatol": 1e-4})
    R = rotated(res.x)
    centre = [np.sum(system.weights * system.z * (system.ao @ R[:, k]) ** 2)
              for k in range(2)]
    return np.hstack([R[:, np.argsort(centre)], C[:, 2:]])


def full_ci(z_positions):
    mol = make_molecule(z_positions)
    mo = scf.RHF(mol).run().mo_coeff
    h = mo.T @ scf.hf.get_hcore(mol) @ mo
    eri = ao2mo.kernel(mol, mo)
    return fci.direct_spin1.kernel(h, eri, mo.shape[1], mol.nelec,
                                   ecore=mol.energy_nuc(), conv_tol=1e-10)[0]


def line(r_ab, r_bc):
    return [-r_ab, 0.0, r_bc]


# Geometries from full CI in the same basis
r_e = minimize_scalar(lambda r: full_ci([0.0, r]), bounds=(1.2, 1.7),
                      method="bounded", options={"xatol": 1e-4}).x
r_s = minimize_scalar(lambda r: full_ci(line(r, r)), bounds=(1.5, 2.1),
                      method="bounded", options={"xatol": 1e-4}).x
fci_saddle = full_ci(line(r_s, r_s))
assert full_ci(line(r_s - 0.1, r_s + 0.1)) < fci_saddle

atom, h2, h3 = System([0.0]), System([0.0, r_e]), System(line(r_s, r_s))
e_atom_exact = eigh(atom.core, atom.overlap, eigvals_only=True)[0]
fci_react = full_ci([0.0, r_e]) + e_atom_exact
b_fci = fci_saddle - fci_react

# LSDA, PBE and unrestricted Hartree-Fock barriers
e_atom, C_atom = kohn_sham(atom)
e_h2, C_h2 = kohn_sham(h2)
e_h3, C_h3 = kohn_sham(h3)
b_lsda = e_h3 - e_h2 - e_atom
b_pbe = (kohn_sham(h3, "pbe,pbe")[0] - kohn_sham(h2, "pbe,pbe")[0]
         - kohn_sham(atom, "pbe,pbe")[0])
b_uhf = (scf.UHF(h3.mol).run().e_tot - scf.UHF(h2.mol).run().e_tot
         - e_atom_exact)
assert b_lsda < b_pbe < b_fci < b_uhf

# Energy expression and minimizer against the independent Kohn-Sham code
assert abs(h3.energy_gradient(C_h3, 2, False)[0] - e_h3) < 1e-5
core_mo = eigh(h3.core, h3.overlap)[1]
e_check, _ = relax_orbitals(h3, core_mo[:, [0, 1, 0]], 2, False)
assert abs(e_check - e_h3) < 2e-5

# SIC gradient against central differences
direction = np.random.default_rng(1).normal(size=C_h3.shape)
eps = 1e-4
slope = (h3.energy_gradient(C_h3 + eps * direction, 2, True)[0]
         - h3.energy_gradient(C_h3 - eps * direction, 2, True)[0]) / (2 * eps)
analytic = np.sum(direction * h3.energy_gradient(C_h3, 2, True)[1])
assert abs(slope - analytic) < 1e-4 * max(1.0, abs(analytic))

# One electron on three centres: relaxed SIC must equal diagonalization
one_sic, _ = relax_orbitals(h3, C_h3[:, 2:], 1, True)
one_exact = (eigh(h3.core, h3.overlap, eigvals_only=True)[0]
             + h3.mol.energy_nuc())
assert abs(one_sic - one_exact) < 2e-5

# One electron spread over distant fragments: scaling of Hartree and exchange
U1, X1 = atom.orbital_error(C_atom[:, 0], "lda_x,")
distance = 20.0
far = System(line(distance, distance))
U3, X3 = far.orbital_error(np.tile(C_atom[:, 0], 3) / np.sqrt(3.0), "lda_x,")
cross = (2.0 / distance + 1.0 / (2.0 * distance)) / 9.0
assert abs(U3 - (U1 / 3.0 + cross)) < 1e-5
assert abs(X3 - X1 * 3.0 ** (-1.0 / 3.0)) < 1e-4

# Orbital errors on LSDA orbitals, reactants and saddle
L_h3 = localize_majority(h3, C_h3)
d_atom = atom.delta(C_atom[:, 0])
d_h2 = np.array([h2.delta(C_h2[:, k]) for k in range(2)])
d_h3 = np.array([h3.delta(L_h3[:, k]) for k in range(3)])
d_canonical = [h3.delta(C_h3[:, k]) for k in range(2)]
reactant = np.array([d_h2[0], d_atom, d_h2[1]])
contribution = reactant - d_h3
b_oneshot = b_lsda + contribution.sum()
assert contribution[2] > 0 and contribution[2] > contribution[:2].max()
assert abs(b_oneshot - b_fci) < abs(b_lsda - b_fci)
part_h2 = np.array(h2.orbital_error(C_h2[:, 1]))
part_h3 = np.array(h3.orbital_error(L_h3[:, 2]))

# Stretching and third centre, separately, for the minority electron
h2_long, h3_short = System([0.0, r_s]), System(line(r_e, r_e))
d_h2_long = h2_long.delta(kohn_sham(h2_long)[1][:, 1])
d_h3_short = h3_short.delta(kohn_sham(h3_short)[1][:, 2])
assert d_h2_long < d_h2[1] and d_h3[2] < d_h3_short
assert d_h3_short < d_h2[1] and d_h3[2] < d_h2_long

# Fully relaxed SIC
s_atom, S_atom = relax_orbitals(atom, C_atom, 1, True)
s_h2, S_h2 = relax_orbitals(h2, C_h2, 1, True)
s_h3, S_h3 = relax_orbitals(h3, L_h3, 2, True)
assert abs(s_atom - e_atom_exact) < 2e-5
b_sic = s_h3 - s_h2 - s_atom
assert abs(b_sic - b_fci) < abs(b_lsda - b_fci)
relaxed = np.array([h2.delta(S_h2[:, 0]), atom.delta(S_atom[:, 0]),
                    h2.delta(S_h2[:, 1])])
relaxed -= np.array([h3.delta(S_h3[:, k]) for k in range(3)])
b_lsda_on_sic = b_sic - relaxed.sum()
assert relaxed[2] > 0

# Model path through the saddle
a = (r_s - r_e) / np.log(2.0)
rows = []
for p in (0.99, 0.90, 0.70, 0.50):
    r_ab, r_bc = r_e - a * np.log(p), r_e - a * np.log(1.0 - p)
    if p == 0.50:
        e_ci, e_ks, d = fci_saddle, e_h3, d_h3
    else:
        point = System(line(r_ab, r_bc))
        e_ci = full_ci(line(r_ab, r_bc))
        e_ks, C = kohn_sham(point)
        C = localize_majority(point, C)
        d = np.array([point.delta(C[:, k]) for k in range(3)])
    rel = np.array([e_ci - fci_react, e_ks - e_h2 - e_atom,
                    e_ks - e_h2 - e_atom + (reactant - d).sum()])
    rows.append((p, r_ab, r_bc, rel * KCAL, d * KCAL))
assert rows[-1][3][0] == max(row[3][0] for row in rows)
assert rows[-1][4][2] == min(row[4][2] for row in rows)


def show(label, values, unit="kcal/mol", digits=2):
    text = " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}")


show("1 hartree", KCAL, digits=3)
show("H2 bond length r_e (full CI)", r_e, "bohr", 3)
show("saddle bond length r_s (full CI)", r_s, "bohr", 3)
show("path length parameter a", a, "bohr", 3)
show("barrier, full CI", b_fci * KCAL)
show("barrier, LSDA", b_lsda * KCAL)
show("barrier, PBE", b_pbe * KCAL)
show("barrier, unrestricted HF", b_uhf * KCAL)
show("barrier, SIC on localized LSDA orbitals", b_oneshot * KCAL)
show("barrier, SIC relaxed", b_sic * KCAL)
show("barriers full CI, LSDA, relaxed SIC",
     np.array([b_fci, b_lsda, b_sic]) * EV, "eV", 3)
print("-- distant fragments, exchange only --")
show("H atom Hartree, exchange", np.array([U1, X1]) * KCAL)
show("delta_x for m = 1, 2, 3",
     [(U1 / m + X1 * m ** (-1 / 3)) * KCAL for m in (1, 2, 3)])
print("-- orbital errors delta on LSDA orbitals --")
show("H atom", d_atom * KCAL)
show("H2 up, down", d_h2 * KCAL)
show("saddle up-left, up-right, down", d_h3 * KCAL)
show("saddle canonical up 1, up 2", np.array(d_canonical) * KCAL)
show("barrier shares up-left, up-right, down", contribution * KCAL)
show("total correction to barrier", contribution.sum() * KCAL)
show("down share of correction",
     100 * contribution[2] / contribution.sum(), "percent", 1)
show("down in H2: Hartree, xc", part_h2 * KCAL)
show("down at saddle: Hartree, xc", part_h3 * KCAL)
print("-- populations on A, B, C at saddle --")
show("up-left", h3.populations(L_h3[:, 0]), "electrons", 3)
show("up-right", h3.populations(L_h3[:, 1]), "electrons", 3)
show("down", h3.populations(L_h3[:, 2]), "electrons", 3)
print("-- delta of down electron: stretch and third centre --")
show("H2 at r_e, H2 at r_s", np.array([d_h2[1], d_h2_long]) * KCAL)
show("H3 at r_e, H3 at r_s", np.array([d_h3_short, d_h3[2]]) * KCAL)
print("-- relaxed SIC orbitals --")
show("LSDA functional barrier", b_lsda_on_sic * KCAL)
show("barrier shares up-left, up-right, down", relaxed * KCAL)
show("relaxed SIC minus full CI", (b_sic - b_fci) * KCAL)
print("-- path: energies relative to H + H2, kcal/mol --")
print("p r_AB r_BC(bohr) | fullCI LSDA SIC(localized LSDA orbitals)")
for p, r_ab, r_bc, rel, d in rows:
    print(f"{p:.2f} {r_ab:.3f} {r_bc:.3f} | "
          + " ".join(f"{v:.2f}" for v in rel))
print("p | delta up-left, up-right, down (kcal/mol)")
for p, r_ab, r_bc, rel, d in rows:
    print(f"{p:.2f} | " + " ".join(f"{v:.2f}" for v in d))
print("success")
```

Output:

```
1 hartree: 627.509 kcal/mol
H2 bond length r_e (full CI): 1.438 bohr
saddle bond length r_s (full CI): 1.783 bohr
path length parameter a: 0.497 bohr
barrier, full CI: 10.25 kcal/mol
barrier, LSDA: -3.48 kcal/mol
barrier, PBE: 2.56 kcal/mol
barrier, unrestricted HF: 16.79 kcal/mol
barrier, SIC on localized LSDA orbitals: 6.14 kcal/mol
barrier, SIC relaxed: 4.88 kcal/mol
barriers full CI, LSDA, relaxed SIC: 0.444 -0.151 0.212 eV
-- distant fragments, exchange only --
H atom Hartree, exchange: 189.82 -162.77 kcal/mol
delta_x for m = 1, 2, 3: 27.05 -34.28 -49.58 kcal/mol
-- orbital errors delta on LSDA orbitals --
H atom: 13.32 kcal/mol
H2 up, down: 14.01 14.01 kcal/mol
saddle up-left, up-right, down: 11.76 11.76 8.19 kcal/mol
saddle canonical up 1, up 2: 6.00 -13.85 kcal/mol
barrier shares up-left, up-right, down: 2.25 1.56 5.82 kcal/mol
total correction to barrier: 9.62 kcal/mol
down share of correction: 60.5 percent
down in H2: Hartree, xc: 202.09 -188.08 kcal/mol
down at saddle: Hartree, xc: 177.77 -169.58 kcal/mol
-- populations on A, B, C at saddle --
up-left: 0.811 0.235 -0.046 electrons
up-right: -0.046 0.235 0.811 electrons
down: 0.224 0.551 0.224 electrons
-- delta of down electron: stretch and third centre --
H2 at r_e, H2 at r_s: 14.01 11.05 kcal/mol
H3 at r_e, H3 at r_s: 11.93 8.19 kcal/mol
-- relaxed SIC orbitals --
LSDA functional barrier: -2.34 kcal/mol
barrier shares up-left, up-right, down: 1.51 1.06 4.65 kcal/mol
relaxed SIC minus full CI: -5.37 kcal/mol
-- path: energies relative to H + H2, kcal/mol --
p r_AB r_BC(bohr) | fullCI LSDA SIC(localized LSDA orbitals)
0.99 1.443 3.728 | 1.47 -1.32 -0.13
0.90 1.490 2.583 | 6.19 -2.18 2.76
0.70 1.615 2.037 | 9.50 -3.14 5.43
0.50 1.783 1.783 | 10.25 -3.48 6.14
p | delta up-left, up-right, down (kcal/mol)
0.99 | 14.07 12.86 13.23
0.90 | 13.66 12.16 10.58
0.70 | 12.55 11.57 8.64
0.50 | 11.76 11.76 8.19
success
```
